\section*{Pasty range of a lead-rich Pb--Sb model: statement and inversion}

\subsection*{Statement}

Let $C_0$ be the antimony content of a lead-rich alloy in wt\%, with $0<C_0<C_E$, where $C_E$ is the eutectic composition. The model has a straight liquidus of slope $m<0$ and a straight solidus, both starting at the melting point $T_m$ of the solvent. The partition ratio $k=C_S/C_L$, with $0<k<1$, is therefore constant. Pressure is constant, and solid and liquid stay in equilibrium throughout freezing. The pasty range $D$, the temperature at which freezing starts minus that at which it ends, is
\begin{equation}
D(C_0)=
\begin{cases}
|m|\,C_0\,\dfrac{1-k}{k}, & C_0\le kC_E,\\
|m|\,(C_E-C_0), & C_0\ge kC_E .
\end{cases}
\label{eq:range}
\end{equation}
Its maximum lies at the solubility limit:
\begin{equation}
C^*=kC_E,\qquad D^*=|m|\,C_E(1-k).
\label{eq:peak}
\end{equation}

Three pasty ranges $D_1,D_2,D_3$ at $C_1<C^*<C_2<C_3<C_E$ determine the parameters. With $a=D_1/C_1$,
\begin{equation}
|m|=\frac{D_2-D_3}{C_3-C_2},\qquad
C_E=C_3+\frac{D_3}{|m|},\qquad
k=\frac{|m|}{|m|+a}.
\label{eq:inverse}
\end{equation}

\subsection*{Problem}

The following readings were made up for this exercise and rounded to whole kelvins. They describe the model, not measured Pb--Sb alloys.

\begin{center}
\begin{tabular}{ccc}
Alloy & $C_0$ (wt\% Sb) & $D$ (K)\\ \hline
1 & 2 & 30\\
2 & 5 & 41\\
3 & 9 & 14
\end{tabular}
\end{center}

Each $D_i$ has an independent standard error $\sigma=$ 1 K, rounding included. The compositions are taken as exact, and all three lie below $C_E$. Find $|m|$, $k$, $C_E$ and the maximum pasty range, with their standard errors.

\subsection*{Proof of the pasty range}

At solid mass fraction $f$, the solute balance $C_0=fkC_L+(1-f)C_L$ gives
\begin{equation}
C_L=\frac{C_0}{1-(1-k)f},\qquad T=T_m-|m|C_L .
\label{eq:lever}
\end{equation}
Since $k<1$, $C_L$ rises and $T$ falls as $f$ grows. Freezing starts at $C_L=C_0$. If $C_0/k\le C_E$, it ends at $f=1$, where $C_L=C_0/k$. Otherwise the liquid reaches $C_E$ while $f<1$, and the remainder freezes at the eutectic temperature $T_m-|m|C_E$. Subtracting the end temperature from the start temperature gives \eqref{eq:range}. The first branch rises and the second falls, and they meet at $C_0=kC_E$, which proves \eqref{eq:peak}.

\subsection*{Proof of the inversion}

The readings themselves assign the alloys to branches. Because $D_1<D_2$, alloy 1 cannot lie on the falling branch. Because $D_2/C_2<D_1/C_1$, alloy 2 cannot lie on the rising branch, where $D/C_0$ is constant. Alloy 3, being richer still, is on the falling branch too. The differences $D_2-D_1$ and $D_1C_2/C_1-D_2$ each exceed three times their standard errors, $\sqrt2\,\sigma$ and $\sigma\sqrt{1+C_2^2/C_1^2}$.

Subtracting the falling-branch equations for alloys 2 and 3 gives $|m|$, and the equation for alloy 3 then gives $C_E$. On the rising branch $a=|m|(1-k)/k$, which rearranges to the expression for $k$ in \eqref{eq:inverse}. The melting point cancels throughout.

\subsection*{How the errors carry through}

To first order in the errors $\delta D_i$, differentiating \eqref{eq:inverse} gives
\begin{align}
\sigma_{|m|}&=\frac{\sqrt2\,\sigma}{C_3-C_2},\\
\sigma_{C_E}&=\sigma\,\frac{(C_3-C_2)\sqrt{D_2^2+D_3^2}}{(D_2-D_3)^2},\\
\sigma_k&=k(1-k)\,\sigma\sqrt{\frac{2}{(D_2-D_3)^2}+\frac1{D_1^2}} .
\end{align}

For the maximum, consider how the two lines shift at fixed composition $C^*$. The rising line shifts by $\delta R$ and the falling line by $\delta F$:
\begin{equation}
\delta R=\frac{C^*}{C_1}\,\delta D_1,\qquad
\delta F=\frac{(C_3-C^*)\,\delta D_2-(C_2-C^*)\,\delta D_3}{C_3-C_2}.
\end{equation}
The lines still cross, so $\delta R+a\,\delta C^*=\delta F-|m|\,\delta C^*$. Hence
\begin{equation}
\delta C^*=\frac{\delta F-\delta R}{a+|m|},\qquad
\delta D^*=k\,\delta R+(1-k)\,\delta F .
\end{equation}
Writing $r=C^*/C_1$ and $w^2=[(C_3-C^*)^2+(C_2-C^*)^2]/(C_3-C_2)^2$, independence of the readings gives
\begin{equation}
\sigma_{C^*}=\frac{\sigma\sqrt{r^2+w^2}}{a+|m|},\qquad
\sigma_{D^*}=\sigma\sqrt{k^2r^2+(1-k)^2w^2}.
\label{eq:peakerror}
\end{equation}

\subsection*{Inferred values}

\begin{center}
\begin{tabular}{lcc}
Quantity & Value & Standard error\\ \hline
$|m|$ (K per wt\%) & 6.75 & 0.35\\
$k$ & 0.310 & 0.013\\
$C_E$ (wt\%) & 11.07 & 0.24\\
$C^*$ (wt\%) & 3.44 & 0.10\\
$D^*$ (K) & 51.6 & 1.1
\end{tabular}
\end{center}

The errors of $|m|$, $k$ and $C_E$ are correlated, because $D_2$ and $D_3$ enter all three. Treating them as independent in $D^*=|m|C_E(1-k)$ would give a standard error of 3.1 K, more than twice the value from \eqref{eq:peakerror}.